**Antiphase splitting by a regular staircase of terraces**

At fixed vertical transfer q_z, a staircase with terrace width L and step height d has diffraction components at κ = (φ + 2πν)/L, so neighbours are 2π/L apart. Here κ is the distance from a rod of order h along the staircase, φ = q_z d − 2πhδ, δ is the lateral offset per step in row spacings, and ν is an integer. The program asserts these positions against explicit sums over atomic rows, at and away from antiphase and on two rods, and it asserts that an alternating up-down surface gives the same antiphase pair. It also asserts that the peaks of a self-consistent multiple-scattering calculation obey the same position rule. Further assertions cover the inward pull in a staircase that ends after a finite number of whole terraces, random terrace widths, the Ewald sphere for two beam directions, and random islands. For L = 8.2 nm the output gives a splitting of 0.766 nm⁻¹, which is 1.21 mrad for 15 keV electrons travelling along the step edges. In a staircase that ends after twelve whole terraces the separation is 0.8 % smaller, and in one of only two terraces it is about 25 % smaller. Limited beam coherence on a long staircase does not cause this pull. With the beam running up the staircase, one partner of the pair is absent in this example.

## Numerical check

```python
"""Splitting of a diffraction spot by a regular staircase of terraces.

Result under test: at fixed vertical transfer qz, a staircase with repeat
vector T = (L, -d) has components at kappa = (phi + 2 pi nu)/L about a rod
G = 2 pi h/a. They are 2 pi/L apart; at antiphase (phi = pi modulo 2 pi)
two of them lie at +pi/L and -pi/L. For single scattering from one layer of
identical rows, with several rows per terrace, these two are equal and the
strongest about that rod.
Symbols: a row spacing, N exposed rows per terrace, delta lateral offset per
step in units of a, L = (N + delta) a terrace width, d step height,
phi = qz d - 2 pi h delta, M number of terraces in a finite staircase.
Lengths in nm, wave numbers in 1/nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar
from scipy.special import hankel1

pi = np.pi
a, d, N, delta = 0.40, 0.28, 20, 0.5
L = (N + delta) * a
miscut = np.arctan(d / L)
rng = np.random.default_rng(7)


def surface_rows(M, alternating=False):
    """Coordinates of all exposed rows of M terraces."""
    m = np.arange(M)
    level = -(m % 2) if alternating else -m
    x = (m[:, None] * L + np.arange(N)[None, :] * a).ravel()
    z = np.repeat(level * d, N)
    return x, z


def direct_intensity(qx, qz, x, z):
    """Squared modulus of the explicit sum over rows."""
    qx = np.atleast_1d(qx)
    return np.abs(np.exp(-1j * np.outer(qx, x)) @ np.exp(-1j * qz * z))**2


def strong_peaks(qz_d, h=0, alternating=False):
    """kappa*L of strong maxima of the explicit sum, |kappa*L| < 2.5 pi."""
    x, z = surface_rows(40, alternating)
    u = np.linspace(-2.5 * pi, 2.5 * pi, 4001)
    I = direct_intensity(2 * pi * h / a + u / L, qz_d / d, x, z)
    top = (I[1:-1] > I[:-2]) & (I[1:-1] >= I[2:]) & (I[1:-1] > 0.08 * I.max())
    return u[1:-1][top]


def same(found, expected):
    # allowance: scan step plus the small pull of a 40-terrace sum
    return len(found) == len(expected) and np.allclose(
        found, expected, rtol=0, atol=0.012)


# Positions from explicit sums, at and away from antiphase, on two rods
anti = strong_peaks(3 * pi)
between = strong_peaks(2.6 * pi)
assert same(anti, [-pi, pi])
assert same(between, [-1.4 * pi, 0.6 * pi])
assert same(strong_peaks(2 * pi), [0.0])
assert same(strong_peaks(2 * pi, h=1), [-pi, pi])
assert same(strong_peaks(3 * pi, h=1), [0.0])

# An alternating up-down surface: same pair at antiphase, fixed peaks elsewhere
updown_anti = strong_peaks(3 * pi, alternating=True)
updown_between = strong_peaks(2.6 * pi, alternating=True)
assert same(updown_anti, [-pi, pi])
assert same(updown_between, [-pi, 0.0, pi])


def terrace_factor(kappa):
    return (np.sin(N * kappa * a / 2) / np.sin(kappa * a / 2))**2


# Component intensities relative to the in-phase spot
qz = 3 * pi / d
x40, z40 = surface_rows(40)
inphase = direct_intensity(0.0, 2 * pi / d, x40, z40)[0]
orders = np.array([-1, 1, 3]) * pi / L
relative = direct_intensity(orders, qz, x40, z40) / inphase
assert np.allclose(relative, terrace_factor(orders) / N**2, rtol=1e-8)
assert abs(relative[0] / relative[1] - 1) < 1e-8


# Multiple scattering: point scatterers on a small staircase, solved
# self-consistently; lengths here are in units of the row spacing
def multiple_scattering_check():
    steps, n, width, height = 80, 4, 4.0, 1.0
    m = np.arange(steps)
    x = (m[:, None] * width + np.arange(n)[None, :]).ravel()
    z = np.repeat(-m * height, n)
    k = pi / 2
    r = np.hypot(x[:, None] - x, z[:, None] - z)
    np.fill_diagonal(r, 1.0)
    green = -0.25j * hankel1(0, k * r)
    np.fill_diagonal(green, 0.0)
    strength = -4j / (1 + 1j)          # conserves flux for each scatterer
    incoming = np.exp(-1j * k * z)
    field = np.linalg.solve(np.eye(len(x)) - strength * green, incoming)
    angle = np.linspace(-1.2, 1.2, 8001)
    kx, kz = k * np.sin(angle), k * np.cos(angle)
    wave = np.exp(-1j * (np.outer(kx, x) + np.outer(kz, z)))
    I = np.abs(wave @ field)**2
    top = (I[1:-1] > I[:-2]) & (I[1:-1] >= I[2:]) & (I[1:-1] > 0.2 * I.max())
    phase = (kx * width - (kz + k) * height)[1:-1][top]
    error = np.abs((phase + pi) % (2 * pi) - pi)
    change = np.max(np.abs(field - incoming))
    return len(phase), error.max(), change


ms_count, ms_error, ms_change = multiple_scattering_check()
assert ms_count >= 2 and ms_change > 0.3
assert ms_error < 0.04               # half width of a peak of 80 steps


# Electron beam and coherence
energy = 15e3 * sc.e
k = np.sqrt(energy * (energy + 2 * sc.m_e * sc.c**2)) / (sc.hbar * sc.c) * 1e-9
wavelength = 2 * pi / k
divergence = 1e-4
coherence = wavelength / divergence
M = int(round(coherence / L))


def pair_ratio(terraces, low, high):
    """Separation of the two direct-sum maxima divided by 2 pi/L."""
    x, z = surface_rows(terraces)
    best = minimize_scalar(
        lambda u: -direct_intensity(u / L, qz, x, z)[0],
        bounds=(low * pi, high * pi), method="bounded",
        options={"xatol": 1e-8})
    return best.x / pi


finite_ratio = pair_ratio(M, 0.87, 1.13)
two_ratio = pair_ratio(2, 0.3, 1.3)
kap = pi / L
slope = N * a / np.tan(N * kap * a / 2) - a / np.tan(kap * a / 2)
finite_pull = -6 * slope / ((M**2 - 1) * L**2) / kap
assert abs((1 - finite_ratio) / finite_pull - 1) < 0.05

# Independent random terrace widths
rows = np.arange(4, 37)
prob = np.exp(-(rows - N)**2 / (2 * 4.0**2))
prob /= prob.sum()
widths = (rows + delta) * a
spread = np.sqrt(prob @ (widths - L)**2) / L


def disordered(kappa):
    """Mean antiphase intensity per terrace of a long random staircase."""
    psi = prob @ np.exp(1j * (kappa * widths - pi))
    front = (np.sin((pi - kappa * delta * a) / 2) / np.sin(kappa * a / 2))**2
    return front * ((1 + psi) / (1 - psi)).real


terraces, samples = 600, 3000
n_random = rng.choice(rows, size=(samples, terraces), p=prob)
w_random = (n_random + delta) * a
start = np.cumsum(w_random, axis=1) - w_random
sign = (-1.0)**np.arange(terraces)
disorder_error = 0.0
for u in np.array([0.8, 0.95, 1.0, 1.1, 1.5]) * pi:
    row_sum = np.cumsum(np.exp(-1j * u / L * a * np.arange(rows[-1])))
    amp = (np.exp(-1j * u / L * start) * row_sum[n_random - 1]) @ sign
    sampled = np.mean(np.abs(amp)**2) / terraces
    disorder_error = max(disorder_error, abs(sampled / disordered(u / L) - 1))
assert disorder_error < 0.08         # sampling noise and finite length
best = minimize_scalar(lambda u: -disordered(u / L),
                       bounds=(0.8 * pi, 1.2 * pi), method="bounded",
                       options={"xatol": 1e-9})
disorder_ratio = best.x / pi
half = disordered(best.x / L) / 2
right = brentq(lambda u: disordered(u / L) - half, best.x, 1.4 * pi)
left = brentq(lambda u: disordered(u / L) - half, 0.6 * pi, best.x)
fwhm = (right - left) / L
assert abs(fwhm / (pi**2 * spread**2 / L) - 1) < 0.08
assert abs((1 - disorder_ratio) / (pi**2 * spread**4 / 2) - 1) < 0.12

# Ewald sphere, beam along the step edges
kz_in = qz / 2
glancing = np.arcsin(kz_in / k)


def edge_beam(s):
    def condition(q):
        return q * L - (kz_in + np.sqrt(kz_in**2 - q**2)) * d + 3 * pi - s * pi
    return brentq(condition, -2 * pi / L, 2 * pi / L, xtol=1e-14)


k_plus, k_minus = edge_beam(1), edge_beam(-1)
ewald_ratio = (k_plus - k_minus) / (2 * pi / L)
common_shift = (k_plus + k_minus) / 2
assert abs(common_shift / (-kap**2 * d / (2 * kz_in * L)) - 1) < 0.01
assert abs(ewald_ratio - 1) < 1e-4
exit_dz = np.sqrt(kz_in**2 - k_plus**2) - np.sqrt(kz_in**2 - k_minus**2)
split_angle = 2 * np.arcsin(np.hypot(k_plus - k_minus, exit_dz) / (2 * k))
screen = 300.0

# Ewald sphere, beam running up the staircase
K = k * np.cos(glancing)


def uphill_exits(s):
    p, r = (s * pi - kz_in * d) / L, d / L
    u = np.roots([1 + r**2, 2 * r * (p - K), p**2 - 2 * K * p - kz_in**2])
    return [v.real for v in u if abs(v.imag) < 1e-9 and v.real > 0]


up_plus, up_minus = uphill_exits(1), uphill_exits(-1)
assert len(up_plus) == 1 and len(up_minus) == 0
kz_out = np.linspace(0, 50, 20001)
kap_out = K - np.sqrt(k**2 - kz_out**2)
step_phase = kap_out * L - (kz_out + kz_in) * d
step_sum = np.abs(np.exp(-1j * np.outer(step_phase, np.arange(M))).sum(1))**2
assert abs(kz_out[np.argmax(step_sum)] - up_plus[0]) < 0.02
assert step_sum[kz_out < 30].max() < 0.9 * M**2
up_angle = np.arcsin(up_plus[0] / k)
up_kappa = K - np.sqrt(k**2 - up_plus[0]**2)

# Random one-layer islands on the terraces
cover = 0.05
x60, z60 = surface_rows(60)
raised = rng.random((200, len(x60))) < cover
phase = kap * (x60 + raised * delta * a) + qz * (z60 + raised * d)
island = np.mean(np.abs(np.exp(-1j * phase).sum(1))**2)
island /= direct_intensity(kap, qz, x60, z60)[0]
assert abs(island / (1 - 2 * cover)**2 - 1) < 0.02

# Thermal expansion between room and growth temperature
expansion, warm, cold = 6e-6, 850.0, 293.0
thermal = expansion * (warm - cold)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("row spacing a (rough)", a, "nm")
show("step height d (rough)", d, "nm")
show("exposed rows per terrace N", N)
show("lateral offset delta", delta)
show("terrace width L", L, "nm")
show("miscut angle", np.degrees(miscut), "deg")
show("splitting 2 pi/L", 2 * pi / L, "1/nm")
show("component position pi/L", kap, "1/nm")
show("perpendicular rod spacing", 2 * pi / np.hypot(L, d), "1/nm")
print("antiphase peaks, kappa L/pi:", np.round(anti / pi, 3))
print("peaks at qz d = 2.6 pi, kappa L/pi:", np.round(between / pi, 3))
print("up-down, antiphase, kappa L/pi:", np.round(updown_anti / pi, 3))
print("up-down, qz d = 2.6 pi, kappa L/pi:", np.round(updown_between / pi, 3))
show("intensity at pi/L over in-phase spot", relative[1])
show("intensity at 3 pi/L over in-phase spot", relative[2])
show("wide-terrace limit at pi/L", 4 / pi**2)
show("wide-terrace limit at 3 pi/L", 4 / (9 * pi**2))
show("multiple scattering: strong peaks", ms_count)
show("multiple scattering: largest error of q.T", ms_error, "rad", ".2g")
show("multiple scattering: largest field change", ms_change, "", ".3g")
show("beam energy", energy / sc.e / 1e3, "keV")
show("electron wave number k", k, "1/nm")
show("electron wavelength", wavelength * 1e3, "pm")
show("vertical transfer qz", qz, "1/nm")
show("glancing angle to terraces", np.degrees(glancing), "deg")
show("angle between components", split_angle * 1e3, "mrad")
show("screen distance (rough)", screen, "mm")
show("distance between spots on screen", screen * np.tan(split_angle), "mm")
show("beam divergence (rough)", divergence * 1e3, "mrad")
show("coherence length", coherence, "nm")
show("terraces in finite staircase M", M)
show("separation/(2 pi/L), M terraces", finite_ratio, "", ".5f")
show("predicted fractional pull, M terraces", finite_pull, "", ".3g")
show("separation/(2 pi/L), two terraces", two_ratio)
show("relative width spread s", spread)
show("separation/(2 pi/L), random widths", disorder_ratio, "", ".5f")
show("estimated pull pi^2 s^4/2", pi**2 * spread**4 / 2, "", ".3g")
show("component FWHM, random widths", fwhm, "1/nm", ".3g")
show("estimated FWHM pi^2 s^2/L", pi**2 * spread**2 / L, "1/nm", ".3g")
show("random staircases: largest deviation", 100 * disorder_error, "%", ".2g")
show("edge beam: separation/(2 pi/L) - 1", ewald_ratio - 1, "", ".1e")
show("edge beam: common shift", common_shift, "1/nm", ".3g")
show("uphill beam: exits of +pi component", len(up_plus))
show("uphill beam: exits of -pi component", len(up_minus))
show("uphill beam: exit angle to terraces", np.degrees(up_angle), "deg", ".3g")
show("uphill beam: kappa of +pi component", up_kappa, "1/nm")
show("island coverage c (rough)", cover)
show("island intensity factor, sampled", island, "", ".3f")
show("island intensity factor (1-2c)^2", (1 - 2 * cover)**2, "", ".3f")
show("expansion coefficient (rough)", expansion, "1/K")
show("growth temperature (rough)", warm, "K")
show("room temperature", cold, "K")
show("thermal decrease of splitting", 100 * thermal / (1 + thermal), "%", ".2g")
print("verified")
```

It prints:

```
row spacing a (rough): 0.4 nm
step height d (rough): 0.28 nm
exposed rows per terrace N: 20
lateral offset delta: 0.5
terrace width L: 8.2 nm
miscut angle: 1.956 deg
splitting 2 pi/L: 0.7662 1/nm
component position pi/L: 0.3831 1/nm
perpendicular rod spacing: 0.7658 1/nm
antiphase peaks, kappa L/pi: [-0.999  0.999]
peaks at qz d = 2.6 pi, kappa L/pi: [-1.399  0.6  ]
up-down, antiphase, kappa L/pi: [-0.999  0.999]
up-down, qz d = 2.6 pi, kappa L/pi: [-1.     0.001  0.999]
intensity at pi/L over in-phase spot: 0.426
intensity at 3 pi/L over in-phase spot: 0.04752
wide-terrace limit at pi/L: 0.4053
wide-terrace limit at 3 pi/L: 0.04503
multiple scattering: strong peaks: 2
multiple scattering: largest error of q.T: 0.0041 rad
multiple scattering: largest field change: 2.58
beam energy: 15 keV
electron wave number k: 632 1/nm
electron wavelength: 9.941 pm
vertical transfer qz: 33.66 1/nm
glancing angle to terraces: 1.526 deg
angle between components: 1.212 mrad
screen distance (rough): 300 mm
distance between spots on screen: 0.3637 mm
beam divergence (rough): 0.1 mrad
coherence length: 99.41 nm
terraces in finite staircase M: 12
separation/(2 pi/L), M terraces: 0.99212
predicted fractional pull, M terraces: 0.00799
separation/(2 pi/L), two terraces: 0.7515
relative width spread s: 0.1951
separation/(2 pi/L), random widths: 0.99300
estimated pull pi^2 s^4/2: 0.00714
component FWHM, random widths: 0.0451 1/nm
estimated FWHM pi^2 s^2/L: 0.0458 1/nm
random staircases: largest deviation: 2.2 %
edge beam: separation/(2 pi/L) - 1: 3.0e-07
edge beam: common shift: -0.000149 1/nm
uphill beam: exits of +pi component: 1
uphill beam: exits of -pi component: 0
uphill beam: exit angle to terraces: 4 deg
uphill beam: kappa of +pi component: 1.312 1/nm
island coverage c (rough): 0.05
island intensity factor, sampled: 0.808
island intensity factor (1-2c)^2: 0.810
expansion coefficient (rough): 6e-06 1/K
growth temperature (rough): 850 K
room temperature: 293 K
thermal decrease of splitting: 0.33 %
verified
```
